## Counting rearrangement types of a trigonal bipyramid

The anion SiF$_5^-$ is modelled as a rigid trigonal bipyramid of type ML$_5$, with its five ligands labelled 1 to 5. Sites 1, 2, 3 are equatorial and sites 4, 5 are axial. Products of permutations act from right to left.

A placement $g\in G=S_5$ puts ligand $j$ on site $g(j)$. The proper rotations of the skeleton form the group

$$A=\{e,\ (123),\ (132),\ (12)(45),\ (13)(45),\ (23)(45)\}\cong D_3 .$$

Rotating the whole complex by $a\in A$ replaces $g$ by $ag$, so a labelled isomer is a coset $Ag$. There are $|G|/|A|=20$ of them, with mirror images counted separately.

A rearrangement $r\in G$ moves the ligand on site $i$ to site $r(i)$, which replaces $g$ by $rg$. A rotation $b$ before it and a rotation $a$ after it turn $r$ into $arb$. Rearrangements that differ by such rotations are of one type, so the types are the double cosets $ArA$. The null type $A$ is included.

More generally, let $B$ be the group of label permutations that leave the ligand pattern unchanged. The isomers with that pattern are then the double cosets $AgB$. Both counts use

$$N=\frac{|G|}{|A||B|}\sum_C\frac{|A\cap C|\,|B\cap C|}{|C|}. \tag{1}$$

### Wrong attempt: classes taken from the point group

**This attempt is wrong, and so is its answer.** Set $B=A$ in (1). The group $D_3$ has three classes: the identity, two threefold rotations and three twofold rotations. Their sizes are

$$|C|=1,\ 2,\ 3 . \tag{2}$$

Since $A$ contains each of these classes completely, the sum gives

$$N_{\text{wrong}}=\frac{120}{36}\left(\frac{1^2}{1}+\frac{2^2}{2}+\frac{3^2}{3}\right)=20.$$

The attempt concludes that there are 20 rearrangement types.

### The symptom

The answer equals the number of labelled isomers. This follows from the method: if $K$ runs over the classes of $A$, then $\sum_K|K|^2/|K|=|A|$, and (1) collapses to $|G|/|A|$.

That value contradicts the structure of $G$. Each double coset $ArA$ contains the coset $Ar$, so it has at least 6 elements. If 20 disjoint double cosets fill the 120 elements of $G$, each must have exactly 6. Then $ArA=Ar$ for every $r$, hence $rA\subseteq Ar$ and $rAr^{-1}=A$. But for $r=(34)$,

$$r(123)r^{-1}=(124)\notin A .$$

So $A$ is not normal in $S_5$, and the number of types must be smaller than 20.

### The faulty line

The error is in line (2). In (1), $|G|/|C|$ is the number of $g\in G$ that satisfy $a=gbg^{-1}$ for two given elements $a,b$ of $C$. The conjugating element ranges over all of $S_5$, so $C$ must be a class of $S_5$.

Take $a=b=(123)$. Line (2) claims that 60 permutations commute with this cycle. A permutation that commutes with it must carry the cycle to itself, which can be done in 3 ways, and may permute sites 4 and 5 in 2 ways. The correct number is 6, and the class of $(123)$ in $S_5$ has $120/6=20$ elements.

### Mended derivation

Let $A\times B$ act on the finite group $G$ by $g\mapsto agb^{-1}$. The orbits are the double cosets $AgB$. The Cauchy–Frobenius lemma equates the number of orbits with the average number of fixed elements:

$$N=\frac{1}{|A||B|}\sum_{a\in A}\sum_{b\in B}\#\{g\in G:\ a=gbg^{-1}\}.$$

If $a$ and $b$ lie in different classes of $G$, there is no solution $g$. If they lie in the same class $C$, choose one solution $g_0$. Any other solution $g$ satisfies $gbg^{-1}=g_0bg_0^{-1}$, so $g_0^{-1}g$ commutes with $b$. The solutions are therefore as numerous as the elements of the centraliser of $b$, which has order $|G|/|C|$ by the orbit–stabiliser theorem. Collecting the pairs $(a,b)$ by class gives (1), with $C$ running over the classes of $G$.

For $G=S_n$ these classes are the cycle types. A type with $m_k$ cycles of length $k$ has

$$|C|=\frac{n!}{\prod_k k^{m_k}\,m_k!}$$

elements. The types that occur in $A$ are:

| Cycle type in $S_5$ | $\lvert A\cap C\rvert$ | $\lvert C\rvert$ | $\lvert A\cap C\rvert^2/\lvert C\rvert$ |
|---|---|---|---|
| $1^5$ | 1 | 1 | 1 |
| $1^2\,3$ | 2 | 20 | 1/5 |
| $1\,2^2$ | 3 | 15 | 3/5 |

Hence

$$N=\frac{120}{36}\left(1+\frac15+\frac35\right)=6.$$

### Confirmation by listing the types

The stabiliser of $r$ in $A\times B$ consists of the pairs $(a,\,r^{-1}ar)$ with $a\in A\cap rBr^{-1}$. Therefore

$$|ArB|=\frac{|A||B|}{|A\cap rBr^{-1}|}. \tag{3}$$

The elements of $A$ are exactly the even permutations that preserve the axial set $\{4,5\}$. A labelled isomer $Ag$ is thus fixed by two data: the pair of axial ligands $g^{-1}\{4,5\}$ and the parity of $g$.

Start from $g=e$. The products of type $ArA$ are the isomers $Arb$ with $b\in A$. All have the parity of $r$, and their axial pairs form one orbit of $A$. The pairs fall into three orbits: $\{4,5\}$ itself, the 3 pairs within $\{1,2,3\}$, and the 6 pairs with one label from each set. Each orbit occurs with both parities:

| New axial pair | Even $r$ | Odd $r$ | Products per type | $\lvert ArA\rvert$ |
|---|---|---|---|---|
| both formerly axial | $e$ | $(45)$ | 1 | 6 |
| both formerly equatorial | $(14)(25)$ | $(14)(25)(45)$ | 3 | 18 |
| one of each | $(14)(23)$ | $(14)$ | 6 | 36 |

This gives $3\times2=6$ types. Their products number $2(1+3+6)=20$, which accounts for every labelled isomer once. The double-coset sizes, which agree with (3), add up to $|G|=120$.

### Size of the error

The point-group classes give 20 types instead of 6, an excess of 14 and a factor of 3.33. Without the null type, the counts are 19 and 5.

The factor has a direct meaning. The faulty sum returns the number of labelled isomers, and each isomer is a product of one type from the chosen starting isomer. Dividing by the true number of types gives the mean number of products per type, 3.33. The slip counts individual products where rearrangement types were wanted.